The T² law of quantum critical ferroelectrics and Barrett's exponential

**Question.** A cubic displacive ferroelectric is tuned so that its transition temperature has just reached zero. On warming, its inverse susceptibility grows as the square of the temperature. Barrett's formula treats the soft mode as a quantum oscillator, yet at the same point it gives an inverse susceptibility that is exponentially small at low temperature. Both descriptions contain quantum fluctuations and the same anharmonic stiffening. Why do they differ?

**The mechanism**

The lattice resists polarization through a bare stiffness, which is negative near a ferroelectric transition, and through an anharmonic part proportional to the mean-square fluctuation of the polarization. At the quantum critical point the zero-point fluctuation just cancels the bare stiffness. The stiffness at temperature T then comes from the thermal fluctuation, so the question is how much of it a small T can excite.

At criticality the soft branch has frequency ω = cq, which goes to zero at long wavelength. Modes with ω below about T are excited. They fill a sphere of radius T/c in wavevector space, so their number grows as T³. Each has a mean-square amplitude of order T/ω², which for a typical excited mode is 1/T. The product is T².

Barrett's oscillator has one frequency Ω. Below it there are no modes, and the thermal amplitude carries the factor exp(−Ω/T). The disagreement is therefore about the spectrum: a gapless three-dimensional band on one side, a single finite frequency on the other.

**The stiffness produced by fluctuations**

The algebra uses atomic units with ħ = k_B = 1, so T is an energy. P is the polarization, E the macroscopic field, and χ is defined by P = χE. The soft-mode energy density has an inertia m, a bare stiffness a and an isotropic quartic term:

(m/2)(∂P/∂t)² + (a/2)P² + (b/4)(P·P)² + gradient terms, b > 0.

The gradient terms give transverse modes the dispersion

ω² = Δ² + c²q², Δ² = 1/(mχ).

The second relation says that a uniform transverse oscillation has stiffness 1/χ and inertia m.

Let P be a small static mean P̄ along x plus a fluctuation p. The quartic term contributes the field b(P·P)P_x. Its part linear in P̄ is

bP̄(p·p + 2p_x²).

The first term comes from P̄ multiplying p·p, the second from the cross term 2P̄p_x multiplying p_x. In a cubic crystal ⟨p·p⟩ = 3⟨p_x²⟩, hence

1/χ = a + 5b⟨p_x²⟩.

This is first order in b if the average is taken with harmonic modes. Using the corrected frequencies in the average makes it self-consistent, but still approximate.

A longitudinal fluctuation creates a depolarizing field, which keeps its frequency finite. Its zero-point part is nearly constant and can be absorbed in a, and its thermal part is frozen out at low temperature. Two transverse branches remain. For wavevector direction n, their share of the x component is 1 − n_x², whose angular average is 1 − 1/3 = 2/3. Thus

⟨p_x²⟩ = (2/3)I, I = ∫ d³q/(2π)³ coth(ω/2T)/(2mω),

1/χ = a + (10/3)bI.

The integrand is the mean-square displacement of a quantum oscillator with mass m and frequency ω.

**From the critical spectrum to T²**

With n(ω) = 1/(exp(ω/T) − 1), the identity coth(ω/2T) = 1 + 2n(ω) separates zero-point and thermal parts. At T = 0 and Δ = 0 the zero-point part is

I₀ = (1/2π²) ∫ q² dq/(2mcq) = q_max²/(8π²mc),

where q_max is the radius of a sphere holding one mode per cell. This is finite, because the volume factor q² outweighs the large amplitude 1/q of the slow modes. The critical point is therefore reached at a finite bare stiffness, a = −(10/3)bI₀.

The remaining part, at leading order in b, is found by setting ω = cq:

I_th = (1/2π²) ∫ q² dq n(cq)/(mcq).

Substituting q = ω/c gives q² dq = ω² dω/c³, and one power of ω cancels:

I_th = [1/(2π²mc³)] ∫ ω n(ω) dω.

For T far below the band top Λ = cq_max, the upper limit may be taken to infinity. With ω = Tu,

∫ ω n(ω) dω = T² ∫₀^∞ u du/(eᵘ − 1) = π²T²/6,

so that I_th = T²/(12mc³), and

1/χ = (10/3)b · T²/(12mc³) = 5bT²/(18mc³).

Numerical integration of u/(eᵘ − 1) shows that half of this term comes from modes below 1.08T. The law is carried by modes whose frequencies fall with the temperature, which is what a fixed frequency cannot imitate.

**What self-consistency changes**

At T > 0 the critical material acquires a gap, since 1/χ is no longer zero. Let x = Δ/T. The leading law then reads x² = λ, with the dimensionless coupling

λ = 5b/(18m²c³).

The gap acts back on the fluctuations in two ways.

First, it suppresses thermal motion. The thermal part becomes T²F(x)/(12mc³), where

F(x) = (6/π²) ∫₀^∞ k² dk/[ε(e^ε − 1)], ε = √(k² + x²).

F(0) = 1. For small x the first change comes from slow modes, k of order x, for which 1/(e^ε − 1) ≈ 1/ε. The integral changes by

∫₀^∞ [k²/(k² + x²) − 1] dk = −x² ∫₀^∞ dk/(k² + x²) = −πx/2,

so F(x) ≈ 1 − 3x/π. Since x ≈ √λ, the leading law needs √λ ≪ 1, a stronger demand than λ ≪ 1.

Second, the gap reduces the zero-point motion. With k now denoting the energy cq, the change is

[1/(4π²mc³)] ∫₀^Λ k² dk [1/√(k² + Δ²) − 1/k].

The integral equals

½Λ√(Λ² + Δ²) − ½Δ² arsinh(Λ/Δ) − ½Λ².

For Λ ≫ Δ the square root is Λ + Δ²/(2Λ) and arsinh(Λ/Δ) is ln(2Λ/Δ). The terms in Λ² cancel, leaving Δ²/4 − ½Δ² ln(2Λ/Δ). The zero-point change is therefore −Δ²L/(8π²mc³), with

L = ln(2Λ/Δ) − ½.

Multiplying both contributions by 10b/3 and dividing by mT² gives x² = λF(x) − (3λ/2π²)Lx², or

x²[1 + (3λ/2π²)L] = λF(x).

If L were constant, x would be constant too and 1/χ = mx²T² would be a pure square. The logarithm makes the coefficient fall slowly on cooling. In the limit where (3λ/2π²)L is large, x becomes small, F tends to 1, and

x² → 2π²/[3 ln(Λ/T)], 1/χ ∝ T²/ln(Λ/T).

The logarithm is the mark of a marginal coupling: three space dimensions and one imaginary-time dimension make four, where a quartic interaction neither grows nor dies as a power of the scale. The statement "1/χ is proportional to T²" is thus true up to a logarithmic drift. The self-consistent theory gives the drift its form, but it omits some processes by which fluctuations weaken b, so its amplitude is approximate.

**What Barrett's formula assumes**

Replace every ω in I by a fixed Ω, and let N be the number of modes per unit volume in one branch:

1/χ = a + (10/3)bN coth(Ω/2T)/(2mΩ).

For T ≫ Ω, coth(Ω/2T) → 2T/Ω, and 1/χ is linear in T with slope

1/C = 10bN/(3mΩ²).

Written with C, and with a = −T₀/C, the expression becomes Barrett's formula:

1/χ = (1/C)[(Ω/2) coth(Ω/2T) − T₀].

The critical point needs 1/χ = 0 at T = 0, hence T₀ = Ω/2. Using coth(Ω/2T) − 1 = 2n(Ω),

1/χ = (Ω/C)/(exp(Ω/T) − 1).

A pure power T² has logarithmic slope 2. Here, with z = Ω/T,

d ln(1/χ)/d ln T = z/(1 − e^(−z)),

which tends to Ω/T at low temperature and so grows without limit on cooling. If Ω is read as the frequency of the soft mode itself, the formula also contradicts itself at this point. It lets χ diverge, which means that a uniform oscillation costs no energy, while the frequency in its own coth stays at Ω.

One might try to repair this by letting the single frequency soften, Ω = Δ. At T = 0 the condition becomes

Δ² = R + G/Δ, R = a/m, G = 5bN/(3m²).

Multiplication by Δ gives Δ³ − RΔ = G. At Δ = 0 the left side is zero and the right side is positive, so the gap cannot close at any finite R. For large negative R it shrinks only as G/|R|. A lone oscillator that softens acquires a diverging zero-point amplitude, which stiffens it again. In the band, slow modes have the same large amplitude but occupy little phase space. In this self-consistent treatment, dispersion is thus needed for the critical point itself, as well as for the power law. Barrett's formula can reach a critical point with a fixed Ω if Ω is read as a local frequency, distinct from that of the uniform mode. A uniform coupling between local oscillators can then soften the uniform mode alone, and the thermal part of 1/χ remains exponentially small.

Dispersion without a closed gap is not sufficient. Suppose the band keeps a gap Δ₀ at T = 0. For T ≪ Δ₀ the excited modes have ω ≈ Δ₀ + c²q²/(2Δ₀) and n ≈ exp(−ω/T). With ω in the denominator replaced by Δ₀,

I_th ≈ [e^(−Δ₀/T)/(2π²mΔ₀)] ∫ q² exp[−c²q²/(2Δ₀T)] dq ∝ T^(3/2) e^(−Δ₀/T).

The power 3/2 comes from the Gaussian width, q² ~ Δ₀T/c², raised to the power of three-dimensional volume. This case shares the exponential factor of Barrett's oscillator, with Δ₀ in place of Ω, but it has an extra factor T^(3/2) from the dispersion.

**Numbers**

The parameters are round values, roughly in the regime of perovskite-oxide quantum paraelectrics, and describe no particular compound. The ionic plasma energy is Ω_p = 0.20 eV, where Ω_p² = 4π/m in atomic units. The mode velocity is given by ħc = 0.050 eV Å and the cell length is 4.0 Å. The cubic part of the field, bP³, is 0.07 MV/cm at P = 10 μC/cm².

One mode per cell gives q_max = (6π²)^(1/3)/(4.0 Å), and the band top is Λ = 0.0487 eV. From here on, χ is the dimensionless SI susceptibility, 4π times the atomic-unit one, so that

1/χ = Δ²/Ω_p².

In these units the factor multiplying the mode integral of coth(ω/2T)/(2ω) is K = (10/3)ε₀²bΩ_p² = 0.01172 eV Å³. Then

λ = KΩ_p²/[12(ħc)³] = 0.01172 × 0.0400/(12 × 0.000125) = 0.313.

At 20 K, k_BT = 0.001723 eV, and the leading law gives

1/χ = λ(k_BT)²/Ω_p² = 0.313 × (0.001723)²/0.0400 = 2.32 × 10⁻⁵.

Here √λ = 0.56 is not small, so the gap equation must be solved. Numerical quadrature and root finding give the middle column below. Its digits are those of the self-consistent equation. A rough estimate of the second-order term in b, which that equation omits, lowers the 20 K value by something like 10 to 20%. The last column is Barrett's result with Ω matched to the band at high temperature. To leading order in b, matching the linear slopes means equating N/Ω² with the band integral of 1/(cq)², which is q_max/(2π²c²). Since N = q_max³/(6π²), this gives Ω = Λ/√3 = 0.0281 eV, or 326 K.

T: 1/χ self-consistent; Barrett
5 K: 7.9 × 10⁻⁷; 2.9 × 10⁻³¹
10 K: 3.2 × 10⁻⁶; 4.3 × 10⁻¹⁷
20 K: 1.32 × 10⁻⁵; 5.3 × 10⁻¹⁰
50 K: 8.5 × 10⁻⁵; 9.5 × 10⁻⁶

Between 5 and 20 K the self-consistent values have an average logarithmic slope of 2.03. Barrett's slope at 20 K is 16.3. The contrast does not rest on the high matched frequency. If Ω and C are instead fitted to the self-consistent values at 20 and 50 K, Ω becomes 49.6 K, and the curve extrapolated to 5 K lies below the self-consistent value by a factor of 111.

The 20 K value is 0.57 of the leading law, and the gap equation says why. The solution is Δ = 7.27 × 10⁻⁴ eV, so L = ln(0.0974/0.000727) − 0.5 = 4.4. The bracket is 1 + 0.0475 × 4.4 = 1.21, and the equation then requires F = 0.57 × 1.21 = 0.69. Most of the reduction is thermal suppression by the gap; the logarithm supplies the rest.

The logarithm is weak. Its term reaches unity only when L is about 21, which needs temperatures below about a microkelvin. In the model, cooling from 20 K to 10⁻⁶ K lowers 1/(χT²) to 0.64 of its 20 K value. Over an ordinary cryogenic range the model therefore shows a square law with a slightly raised exponent, far from its asymptotic logarithmic form.

At the other end, the law fails well before T reaches the band top, Λ/k_B = 565 K: the local slope is 1.95 at 100 K and 1.77 at 150 K. The supply of new modes runs out, and the average slope between 200 and 400 K is down to 1.40. To leading order in b, 1/χ is nearly linear in T from about the band top upward, because coth(ω/2T) tends to 2T/ω for every mode. In the self-consistent solution the growing gap bends the curve below that line.

For the same bare stiffness, the self-consistent single oscillator keeps a zero-temperature gap of 0.013 eV, while the band is critical.

**Real crystals and films**

The model's leading-order Curie constant, 5 × 10⁴ K, is of the usual order for displacive perovskites, roughly 10⁵ K. Its susceptibility at 10 K, 3.1 × 10⁵, is far above the rough 10⁴ at which a good quantum paraelectric levels off. The assumption most easily broken is exact tuning. A residual gap of 0.001 eV, equivalent to 11.6 K, gives 1/χ = (0.001/0.20)² = 2.5 × 10⁻⁵ at T = 0. That alone is eight times the critical value at 10 K. Composition, pressure or strain must bring the gap well below k_BT before the square law can be seen in the total 1/χ. At 10 K a residual gap of 0.1 k_BT gives a local logarithmic slope of 1.93, and one of 0.3 k_BT only 1.39. Strain that leaves a single easy axis changes the law itself. The depolarizing field then keeps the soft branch low only for wavevectors nearly perpendicular to that axis. Once k_BT is well below the strain splitting of the soft modes, the share of directions that can be excited shrinks in proportion to T, and the leading thermal term becomes T³. At temperatures well above the splitting the exponent stays near 2.

A film must also be thick enough to count as three-dimensional. Modes across a thickness d are spaced by about πħc/d, which must be much smaller than k_BT. At 10 K this requires d ≫ 180 Å, or 18 nm. The measuring field must be small as well: at 10 K the bare cubic field bP³ equals the linear one at P = 0.72 μC/cm², where each is 2.6 × 10⁻⁵ MV/cm. This sets a scale only. A static polarization also suppresses the fluctuations, so the total field there is less than twice the linear one.

Several other omissions have small effects for these numbers. With a rough electronic permittivity of 5, the longitudinal energy is Ω_p/√5 = 0.089 eV, and its thermal contribution at 50 K is about 10⁻⁸ of the leading term. That figure belongs to the single-mode model: real perovskites have further optical branches, near 0.02 eV in SrTiO₃, which are far less frozen out at 50 K. If the velocity varies with direction from 0.87 to 1.20 of its mean in a cubic pattern, the average of 1/c³ rises by 4%; the exponent is unchanged.

Uniform strain enters twice. Take a volume strain Q_hP² of 2 × 10⁻⁴ at 10 μC/cm² and a bulk modulus B of 1.1 eV/Å³, both rough. Letting the volume follow the fluctuations lowers the quartic stiffening by the fraction 2BQ_h²/(5b/3), about 1%. Here b is the coefficient at fixed strain. A static polarization also distorts the cell along its own axis, so with constants like those of SrTiO₃ the cubic field measured on a free crystal is lower than bP³ by roughly a fifth or more. Strain that varies in space is left out of the model; with elastic and electrostrictive constants like those of SrTiO₃ it lowers the stiffening at criticality by a further 4 to 9%, for a longitudinal electrostrictive constant Q₁₁ between 0.046 and 0.066 m⁴/C². Acoustic phonons also exert a thermal pressure p, which adds −pQ_hP² to the energy and lowers the stiffness by 2pQ_h. For a sound velocity of 0.03 eV Å/ħ and a Grüneisen parameter of 2, this is 0.3% of 1/χ at 20 K and 1.7% at 50 K.

That pressure varies as T⁴, so at criticality it loses to T² on cooling. In a crystal with a residual gap the soft-mode term is exponentially small instead, and the negative T⁴ term can win. The model with acoustic pressure then predicts a fall of 1/χ on first warming, which neither the critical band nor Barrett's oscillator gives by itself. With a residual gap of 0.001 eV, pressure alone puts the minimum between 0.7 and 0.8 K, with a depth of only about 2 × 10⁻⁹ of 1/χ.

Strain that varies in space matters far more here. A thermal acoustic wave couples the static polarization to soft modes of finite wavevector. This lowers the stiffness by an amount that also starts as T⁴, but is multiplied by the large χ. With constants like those of SrTiO₃, a rough estimate for the same gap moves the minimum to between 1.6 and 2 K and raises its depth to between 1.5 × 10⁻⁵ and 5 × 10⁻⁵ of 1/χ, over the same range of Q₁₁.

Numerical values quoted here were computed with a short program.
